\section*{Afterglow electron temperature under superelastic heating, elastic cooling and ambipolar wall loss}

\section{The decision in an afterglow calculation}

A global model of a pulsed plasma needs an electron temperature for the off-phase. One must decide whether to let the electrons cool to the gas temperature or to carry the metastable density as a heat source, and which wall-loss term to use. The choice affects ambipolar decay, recombination and the voltage across the wall sheath. The result below gives the temperature at which superelastic heating balances the losses. It also shows that the wall acts in two different ways, depending on how many fast electrons reach it.

\section{Model and energy balance}

Temperatures $T$ (electrons) and $T_g$ (gas and ions) are energies in eV. The plasma fills a wide slab $|x|<L/2$ between electrically floating walls, with
\begin{equation}
n(x)=n_0\cos(x/\Lambda),\qquad \Lambda=L/\pi .
\label{profile}
\end{equation}
In local collision rates $n$ stands for one representative density. Bulk electrons are Maxwellian with uniform $T$. Metastables of density $n_m$ and energy $\varepsilon\gg T$ are de-excited by electrons with a rate coefficient $k_s$ independent of electron energy. Each electron thus undergoes superelastic collisions at the rate
\begin{equation}
R=n_mk_s ,
\label{R}
\end{equation}
and those taken from the bulk carry, on average, its mean energy $3T/2$.

The electron leaves with energy close to $\varepsilon$. Let $P$ be the probability that it slows down and rejoins the bulk, and $D$ the mean energy it gives to bulk electrons, escaping ones included. Thermal electrons reach the wall at the rate $\nu_{th}$ per electron, each removing energy $W$. If few electrons are in fast flight at any moment, the number $\mathcal N$ of bulk electrons obeys
\begin{equation}
\dot{\mathcal N}=-[R(1-P)+\nu_{th}]\mathcal N ,
\label{number}
\end{equation}
and their energy obeys
\begin{equation}
\frac{d}{dt}\Big(\tfrac32\mathcal NT\Big)=\mathcal N\Big[RD-Q_g-Q_i-\nu_{th}W-\tfrac32TR(1-P)\Big],
\label{energy}
\end{equation}
where $Q_g$ and $Q_i$ are the elastic losses to gas and ions per electron. The last term is the thermal energy of electrons that never return. Expanding the left side and inserting (\ref{number}) cancels it:
\begin{equation}
\tfrac32\dot T=RD-Q_g-Q_i-\nu_{th}\big(W-\tfrac32T\big).
\label{Tdot}
\end{equation}
Loss of an average electron does not change $T$; only the excess over $3T/2$ cools.

\section{Elastic cooling}

Let an electron (mass $m$, velocity $\mathbf v$) hit a heavy particle (mass $M$, velocity $\mathbf U$). Define $\mathbf g=\mathbf v-\mathbf U$, $\mathbf G=(m\mathbf v+M\mathbf U)/(m+M)$ and $\mu=mM/(m+M)$. Then $\mathbf v=\mathbf G+M\mathbf g/(m+M)$. A collision keeps $\mathbf G$ and $|\mathbf g|$ and, averaged over azimuth, turns $\mathbf g$ into $\mathbf g\cos\theta$. The mean electron energy loss is therefore $\mu\,\mathbf G\cdot\mathbf g(1-\cos\theta)$. With the momentum-transfer cross section $\sigma(g)$ and target density $N$, the power lost is
\begin{equation}
Q=\mu N\langle\sigma(g)\,g\,\mathbf G\cdot\mathbf g\rangle .
\label{Qdef}
\end{equation}
The components of $\mathbf v$ and $\mathbf U$ have variances $T/m$ and $T_g/M$. Hence
\begin{equation}
\langle G_xg_x\rangle=\frac{T-T_g}{m+M},\qquad
\langle g_x^2\rangle=\frac Tm+\frac{T_g}M .
\end{equation}
For Gaussian variables $\mathbf G$ is $\mathbf g$ times the ratio of these numbers, plus an independent part of zero mean, which drops out of (\ref{Qdef}):
\begin{equation}
Q=\frac{\mu(T-T_g)}{(m+M)(T/m+T_g/M)}\,N\langle\sigma g^3\rangle
\simeq\frac{m^2}{M}\frac{T-T_g}{T}N\langle\sigma v^3\rangle .
\label{Q}
\end{equation}
The last form uses $m\ll M$.

For a constant gas cross section, put $a=T/m$. The Maxwell distribution gives
\begin{equation}
\frac{\langle v^3\rangle}{\langle v\rangle}
=\frac{\int_0^\infty v^5e^{-v^2/2a}dv}{\int_0^\infty v^3e^{-v^2/2a}dv}
=\frac{8a^3}{2a^2}=\frac{4T}{m},
\end{equation}
so that, with $\bar v=\sqrt{8T/\pi m}$,
\begin{equation}
Q_g=4\frac mM N\sigma\bar v\,(T-T_g).
\label{Qg}
\end{equation}

For charges let $c=e^2/4\pi\epsilon_0$ and $b=c/(\mu g^2)$. Rutherford scattering, $d\sigma/d\Omega=b^2/[4\sin^4(\theta/2)]$, with $u=\sin(\theta/2)$ gives
\begin{equation}
\sigma=2\pi\int 2u^2\,\frac{b^2}{4u^4}\,4u\,du
=4\pi b^2\int_{u_{\min}}^1\frac{du}{u}=4\pi b^2\ell ,
\label{coul}
\end{equation}
where $\ell$ is the Coulomb logarithm, taken constant. For ions $\mu\simeq m$, and $\langle1/v\rangle=\sqrt{2m/\pi T}$. Equation (\ref{Q}) becomes
\begin{equation}
Q_i=\frac{m^2}{M}\frac{T-T_g}{T}\,n\,\frac{4\pi c^2\ell}{m^2}\sqrt{\frac{2m}{\pi T}}
=4\sqrt{2\pi}\,\frac{\sqrt m\,nc^2\ell}{M}\,\frac{T-T_g}{T^{3/2}} .
\label{Qi}
\end{equation}
Setting the derivative of $(T-T_g)T^{-3/2}$ to zero gives $T=3T_g$. Above that temperature ion cooling weakens as the electrons heat up.

\section{Ambipolar loss and thermal electrons}

Bulk electrons in force balance satisfy $-eE\,n-Tn'=0$. With ion mobility $\mu_i$ and the Einstein relation for ion diffusion, the ion flux is
\begin{equation}
\Gamma_i=-\frac{\mu_iT_g}{e}n'+\mu_inE=-D_an',\qquad D_a=\frac{\mu_i(T+T_g)}{e}.
\end{equation}
For profile (\ref{profile}), $\partial_t n=D_an''=-D_an/\Lambda^2$, hence
\begin{equation}
\nu_a=D_a/\Lambda^2 .
\label{nua}
\end{equation}

Let $\Phi$ be the energy an electron needs to go from the centre to the wall. The thermal flux there is $n_0(\bar v/4)e^{-\Phi/T}$. Half the slab holds $n_0\Lambda$ electrons per area, so
\begin{equation}
\nu_{th}=\frac{\bar v}{4\Lambda}e^{-\Phi/T}.
\label{nuth}
\end{equation}

An electron arriving at the wall has mean kinetic energy $2T$: $T$ in the flux-weighted normal motion and $T/2$ in each transverse one. It has also climbed the potential. In the plasma its potential energy is $-T\ln\cos\vartheta$, $\vartheta=x/\Lambda$. Uniform loss at rate $\nu_{th}$ requires the flux $\nu_{th}n_0\Lambda\sin\vartheta$. The work per lost electron up to the plasma edge, where $n/n_0=\cos\vartheta_s=s\ll1$, is
\begin{equation}
T\int_0^{\vartheta_s}\frac{\sin^2\vartheta}{\cos\vartheta}\,d\vartheta
=T\Big[\ln\frac{1+\sin\vartheta_s}{\cos\vartheta_s}-\sin\vartheta_s\Big]
\simeq T\Big[\ln\frac2s-1\Big].
\end{equation}
The sheath supplies the rest of the barrier, $\Phi-T\ln(1/s)$. In the sum $s$ cancels, leaving a climb of $\Phi-T(1-\ln2)$. Therefore
\begin{equation}
W-\tfrac32T=\Phi+T\big(\ln2-\tfrac12\big).
\label{W}
\end{equation}

\section{Fate of the fast electrons}

Equation (\ref{Qdef}) also gives the slowing down of an electron of energy $E=mv^2/2\gg T$. For target electrons at rest, $\mu=m/2$, $\mathbf G=\mathbf v/2$ and $\sigma=16\pi c^2\ell_f/(m^2v^4)$. For gas atoms, $\mathbf G\simeq(m/M)\mathbf v$ and the fast cross section is $\sigma_f$. The energy-loss rates are
\begin{equation}
S_e=\frac{4\pi nc^2\ell_f}{mv},\qquad S_g=\frac{2m}{M}N\sigma_fvE .
\end{equation}
Since $mv^2=2E$, their ratio is
\begin{equation}
\frac{S_g}{S_e}=\frac{E^2}{E_1^2},\qquad E_1^2=\frac{\pi Mnc^2\ell_f}{mN\sigma_f}.
\label{E1}
\end{equation}
With mean free path $\lambda=1/N\sigma_f\ll\Lambda$ and a wall that absorbs every electron with $E>\Phi$, diffusion removes fast electrons at the rate $\nu_f=\lambda v/(3\Lambda^2)$. Then
\begin{equation}
\frac{\nu_f}{S_g}=\frac{M\lambda^2}{6m\Lambda^2E}=\frac{2\beta}{E},\qquad
\beta=\frac{M}{12m}\Big(\frac\lambda\Lambda\Big)^2 .
\end{equation}
The surviving fraction obeys $d\ln P/dE=\nu_f/(S_e+S_g)$. Because $S_g/(S_e+S_g)=E^2/(E_1^2+E^2)$ by (\ref{E1}),
\begin{equation}
\frac{d\ln P}{dE}=\frac{2\beta E}{E_1^2+E^2}
\;\Rightarrow\;
P(E)=\Big(\frac{E_1^2+E^2}{E_1^2+\varepsilon^2}\Big)^{\beta}.
\label{P}
\end{equation}
Below $\Phi$ escape stops and $P$ stays at $P(\Phi)$. The fraction of each energy step that goes to electrons is $E_1^2/(E_1^2+E^2)$, so
\begin{equation}
D(\Phi)=\int_\Phi^\varepsilon\frac{P(E)E_1^2}{E_1^2+E^2}\,dE
+P(\Phi)E_1\arctan\frac{\Phi}{E_1}.
\label{D}
\end{equation}

\section{The quasi-steady temperature}

A floating wall draws no net current, so electrons and ions leave at equal rates. With $\dot T=0$ in (\ref{Tdot}) and (\ref{W}), the two unknowns $T$ and $\Phi$ follow from
\begin{align}
RD(\Phi)&=Q_g+Q_i+\nu_{th}\big[\Phi+T(\ln2-\tfrac12)\big],
\label{main}\\
\nu_a&=\nu_{th}+R[1-P(\Phi)].
\label{wall}
\end{align}

\textit{Few fast electrons at the wall.} If $R[1-P(\Phi)]\ll\nu_a$, then $\nu_{th}=\nu_a$. Equations (\ref{nua}) and (\ref{nuth}) give
\begin{equation}
\Phi=T\ln\frac{\bar v\Lambda}{4D_a}.
\label{thermal}
\end{equation}
The last term of (\ref{main}) is then ordinary diffusion cooling: thermal electrons pay for the ambipolar and sheath fields.

\textit{Trapped fast electrons.} If $R[1-P(0)]>\nu_a$, an unhindered fast flux would exceed the ion flux. The wall charges negatively until it turns back enough fast electrons for the electron flux to equal the ion flux. Once $\Phi$ is well above (\ref{thermal}), $\nu_{th}$ is negligible, and (\ref{P}) with (\ref{wall}) gives
\begin{equation}
\Phi^2=(E_1^2+\varepsilon^2)\Big(1-\frac{\nu_a}{R}\Big)^{1/\beta}-E_1^2 .
\label{trap}
\end{equation}
The balance reduces to $RD(\Phi)=Q_g+Q_i$. Wall loss has not disappeared: it now lowers $D$, because the escaping electrons take metastable energy that the bulk never receives. Their number is fixed by the ions. Bulk electrons no longer flow to the wall, so they do not pay for the barrier. Trapped electrons rejoin the bulk with a flatter profile than the one they left, which drives an internal bulk flux comparable to the ion flux. In the example below the energy this flux exchanges with the ambipolar field is under 0.5\% of the heating, and it is neglected.

\section{A pulsed helium afterglow}

Take helium at 0.3 Torr and 300 K ($T_g=0.0259$ eV) in a 15 cm gap, with $n=10^{12}$ and $n_m=8\times10^{11}$ cm$^{-3}$. Rough atomic data are $\varepsilon=19.8$ eV, $k_s=3\times10^{-9}$ cm$^3$/s, $\sigma=6\times10^{-16}$ cm$^2$ and $\sigma_f=3\times10^{-16}$ cm$^2$. The ion mobility, about 10 cm$^2$/Vs at standard density, becomes $2.78\times10^4$ cm$^2$/Vs here. The logarithms are $\ell=7.5$ and $\ell_f=11$. These give $\Lambda=4.775$ cm, $\lambda=0.345$ cm, $\beta=3.18$ and $E_1=42.5$ eV.

The simultaneous solution is
\begin{equation}
T=0.241\ \mathrm{eV}\quad(2.80\times10^3\ \mathrm K).
\end{equation}
It can be followed by hand. Equation (\ref{R}) gives $R=2400$ s$^{-1}$, and (\ref{nua}) gives
\begin{equation}
\nu_a=\frac{2.782\times10^4\,(0.2412+0.0259)}{4.775^2}=326\ \mathrm{s^{-1}} .
\end{equation}
Without a barrier fast electrons would leave at 1115 s$^{-1}$, more than three times $\nu_a$, so this is the trapped case. The trapped fraction is $1-326/2400=0.864$, and (\ref{trap}) gives $\Phi=17.1$ eV. At the same $T$, (\ref{thermal}) would give 2.07 eV.

Of the 19.8 eV released per event, 16.16 eV reach the bulk, 1.13 eV go from fast electrons to the gas and 2.51 eV leave with the escaping electrons. These shares assume a constant $\sigma_f$. A helium cross section that rises at lower energy, to about $4.7\times10^{-16}$ cm$^2$ at 10 eV, raises the gas share to about 1.4 eV and lowers $T$ to 0.237 eV; changing $\sigma_f$ by $\pm0.5\times10^{-16}$ cm$^2$ moves $\Phi$ by $\mp0.5$ eV. Per bulk electron,
\begin{equation}
2400\times16.157=38\,780\ \mathrm{eV/s}
\simeq22\,480\,(\text{gas})+16\,290\,(\text{ions}).
\end{equation}
Wall loss removes 6040 eV/s, or 13\% of the released power. Most of it passes through the field to the ions: an escaping electron carries 18.5 eV on average and reaches the surface with about 1.4 eV. Using the thermal formula at this $T$ instead would put wall loss at $326\times(2.068+0.193\times0.241)\simeq690$ eV/s.

With all other inputs fixed, $n_m=6$, 8 and $12\times10^{11}$ cm$^{-3}$ give $T=0.152$, 0.241 and 0.370 eV. Doubling $n_m$ raises $T$ by a factor 2.4 at fixed $\ell$. Letting $\ell$ follow $T$ changes the outer values to 0.165 and 0.364 eV and the factor to 2.2. An energy-dependent helium cross section, about $6.6\times10^{-16}$ cm$^2$ at 0.5 eV, would lower the middle value to about 0.22 eV. This steep response reflects (\ref{Qi}): all three temperatures exceed $3T_g=0.078$ eV, so ion cooling falls as $T$ rises and gas cooling must make up the difference. The barrier hardly moves (17.5, 17.1 and 17.2 eV), since it depends on $\nu_a/R\propto(T+T_g)/n_m$, which changes little and not monotonically. A scan up to 1.4 eV finds one root for the main case. Where ion cooling dominates, its maximum could produce several, so uniqueness must be checked for each set of inputs.

\section{When the balance can be used}

A small departure from the root decays, by (\ref{Tdot}), in a time $3/2$ divided by the slope of net cooling against $T$. Here it is 10 $\mu$s, against 333 $\mu$s for superelastic quenching of the metastables. As a test, (\ref{Tdot}) was integrated from 1 eV with $n$ and $n_m$ decaying by ambipolar loss and quenching. After 60 $\mu$s it gave 0.202 eV, 6\% above the root of 0.190 eV for the densities at that moment. The electrons lag slightly behind a falling heat source.

The absorbing-wall assumption is crude near the barrier, because an electron escapes only if its motion normal to the wall carries at least $\Phi$. The mean escape time from the slab is about 1.08 times $3\Lambda^2/\lambda v$ without a barrier and about 1.63 times with $\Phi=0.8E$. A first-order escape rate for this loss cone gives a barrier of 14.5 eV, but it overstates the escape. Following the electrons in position while they slow down lowers the barrier to about 13 eV and moves $T$ only to 0.244 eV. The ions still fix how many electrons leave; only the energy each carries changes. The temperature is thus much less sensitive than the wall voltage to this assumption.

Other omitted processes matter more. Two metastables can ionize each other and release a fast electron; with a rough coefficient of $1.5\times10^{-9}$ cm$^3$/s times $n_m^2$ as the event rate, this alone raises $T$ to 0.324 eV once each new electron is charged the $3T/2$ it takes up in the bulk (0.327 eV without that charge). If the coefficient counts lost metastables instead, the event rate is halved and $T$ is 0.285 eV. At the full event rate it would also create electrons at 960 s$^{-1}$ per electron, faster than $\nu_a$, so $n$ could rise at first, and it would speed the loss of metastables. A fresh fast electron can also re-excite a ground-state atom before losing its small excess $y$ above $\varepsilon$. For statistical weights 1 and 3, detailed balance gives an excitation rate coefficient $3k_s\sqrt{y/E}$. With steady drag alone the chance is 0.15, which by itself lowers $T$ to 0.207 eV. Over so small an excess, random energy exchange with bulk electrons matters too: it raises the chance to about 0.20 and brings $T$ to between 0.19 and 0.20 eV. Excitation of metastables to the next triplet level, about 1.1 eV higher, alone lowers $T$ to 0.222 eV if that energy is radiated away; this uses a rough coefficient $5\times10^{-7}e^{-1.14/T}$ cm$^3$/s. The 1083 nm line is optically thick here, so electron collisions return roughly half of that energy and $T$ is nearer 0.23 eV. Fast electrons also excite and ionize metastables while slowing down. By rough estimates this takes 0.2 to 0.6 eV from $D$ and alone lowers $T$ to between 0.23 and 0.24 eV; it is left out of the combined value below.

With pair ionization, re-excitation at a chance of 0.15, fully radiated triplet excitation and the loss cone together, $T$ is about 0.26 eV; a chance of 0.20 gives about 0.25 eV, and the halved pair-ionization rate about 0.23 eV. The closeness to 0.241 eV comes from cancellation. The largest single shift, about a third of the model value, is a fairer measure of the uncertainty from omitted processes. The rough $k_s$ adds its own: it acts like $n_m$, and values of 2.2 and $4.2\times10^{-9}$ cm$^3$/s give 0.145 and 0.347 eV in the basic balance.

Three-body recombination, estimated at 5 s$^{-1}$, is slow beside $\nu_a$, but its $T^{-9/2}$ dependence makes it important in colder, dense afterglows. Ion heating is about 1.3 meV, 5\% of $T_g$.

The electron and metastable densities of the example are assumed inputs, not measured values. A chamber of another shape needs its own $\Lambda$, and impurities can destroy metastables. Such destruction can matter strongly: a loss of one quarter of the metastables, at fixed electron density, brings $T$ from 0.241 to between 0.15 and 0.17 eV. For a floating wall under these conditions, an off-phase model should therefore follow $n_m$ and test $R[1-P(0)]$ against $\nu_a$ before choosing its wall term. In this example the model leaves some 13 to 17 V between plasma centre and wall, depending on how the loss cone is treated. Electrons ejected from the wall by ions and metastables are not included. They add to $\nu_a$ in the current balance and in the test above; yields of 0.25 to 0.3 lower the barrier by about 1 V and hardly change $T$. This drop is an upper limit on the energy ions gain on their way to the surface. Here the sheath is a few ion free paths thick, so charge exchange makes most ions arrive with much less. The numerical output lists the remaining intermediate values.

\section*{Calculated quantities}
\begin{verbatim}
pressure 0.3 Torr, gas 300 K, gap 15 cm
gas density 9.656e+15 cm^-3, gas temperature 0.0259 eV
electron density 1.0e+12 cm^-3
metastable density 8.0e+11 cm^-3
metastable energy 19.8 eV, superelastic k 3.0e-09 cm^3/s
cross sections: thermal 6.0e-16, fast 3.0e-16 cm^2
ion mobility: standard 10, here 2.782e+04 cm^2/Vs
Coulomb logs used: thermal 7.5, fast 11.0
Coulomb logs at root: 7.51, 10.82
diffusion length 4.775 cm, fast free path 0.345 cm
exponent beta 3.178, crossover energy E1 42.48 eV
ELECTRON TEMPERATURE 0.2412 eV = 2799 K
roots between gas temperature and 1.4 eV: 1
superelastic rate R 2400 1/s, ambipolar rate 325.9 1/s
fast escape rate with no barrier 1115 1/s
wall barrier 17.130 eV; without metastables 2.068 eV
thermal escape rate 2.48e-25 1/s
trapped fraction 0.8642, deposit 16.157 eV per event
per event: fast loss to gas 1.128 eV, to wall 2.515 eV
released power 47520 eV/s per electron
heating of bulk 38777 eV/s per electron
cooling by gas 22484 eV/s, by ions 16292 eV/s
fast power to wall 6036 eV/s, to gas 2707 eV/s
n_m 6.0e+11 cm^-3: T 0.1520 eV, barrier 17.46 eV
n_m 8.0e+11 cm^-3: T 0.2412 eV, barrier 17.13 eV
n_m 1.2e+12 cm^-3: T 0.3703 eV, barrier 17.16 eV
relaxation time 10.3 us
metastable quenching time 333 us
afterglow from 1 eV, at 60 us: T 0.2019 eV
quasi-steady root at that moment 0.1904 eV
random walk escape time / diffusion time: 1.056
same with barrier at 0.8 of energy: 1.640
with wall loss cone: T 0.2426 eV, barrier 14.51 eV
with pair ionization heating: T 0.3265 eV
re-excitation chance 0.148: T 0.2071 eV
with excitation to next triplet: T 0.2221 eV
all four together: T 0.2568 eV
three-body recombination rate 5.4 1/s
ion heating above gas 1.25 meV
\end{verbatim}
